Appendix. Kanamori parameters of a t₂g⁵ ion from three energies

A.1 Model and data

The model is an isolated ion with five electrons in a cubic t₂g shell, standing for an Ir⁴⁺ site of the Sr₂IrO₄ kind. Other orbitals, hopping and non-cubic fields are left out, and the parameters are taken to be independent of the electron number N. With ħ = 1,

H = (U − 3J)N(N − 1)/2 − 2J S² − (J/2)L² + 5JN/2 − ζ Σᵢ lᵢ·sᵢ.  (1)

Each electron has spin s = 1/2 and effective orbital momentum l = 1, with totals S and L. The first four terms are the rotationally invariant Kanamori interaction, with intraorbital repulsion U, interorbital repulsion U − 2J, and exchange and pair hopping J. We take J > 0 and a spin–orbit constant ζ > 0. Levels are labelled by the conserved total K = L + S.

The following data are made for the exercise, so the results belong to the model. Their errors are independent standard deviations σ_A, σ_B and σ_Δ.

Lowest excitation of t₂g⁵: A = 0.62 ± 0.01 eV
Lowest excitation of t₂g⁴: B = 0.40 ± 0.01 eV
Charge gap: Δ = 1.50 ± 0.05 eV

Here Δ = E(4) + E(6) − 2E(5), with E(N) the ground energy of N electrons. The unknowns are ζ, J and U.

A.2 Levels in the j_eff basis

For n = 6 − N holes the interaction keeps its form, apart from a term 5(U − 2J)(3 − n). This cancels in A, B and Δ and is dropped. The spin–orbit term changes sign, so a hole has energy −ζ in j_eff = 1/2 and ζ/2 in j_eff = 3/2. Hence E(6) = 0, E(5) = −ζ and A = 3ζ/2.

For two holes, Eq. (1) gives the interaction energies U − 3J for ³P, U − J for ¹D and U + 2J for ¹S. Recoupling to states |j₁, j₂; K⟩ gives, with a suitable choice of phases,

|1/2, 1/2; 0⟩ = √(1/3) |¹S₀⟩ + √(2/3) |³P₀⟩,
|3/2, 3/2; 0⟩ = √(2/3) |¹S₀⟩ − √(1/3) |³P₀⟩,
|3/2, 3/2; 2⟩ = √(1/3) |¹D₂⟩ + √(2/3) |³P₂⟩,
|1/2, 3/2; 2⟩ = √(2/3) |¹D₂⟩ − √(1/3) |³P₂⟩.

Their interaction energies are, in order, U − 4J/3, U + J/3, U − 7J/3 and U − 5J/3. The remaining level, |1/2, 3/2; 1⟩, is ³P₁, with total energy E₁ = U − 3J − ζ/2.

With the spin–orbit energies added, the K = 0 block has diagonal elements U − 4J/3 − 2ζ and U + J/3 + ζ and off-diagonal element 5√2 J/3. Its lower eigenvalue is

E₀ = U − J/2 − ζ/2 − R/2,  R = √(25J² + 10Jζ + 9ζ²).  (2)

The K = 2 block has diagonal elements U − 7J/3 + ζ and U − 5J/3 − ζ/2 and off-diagonal element 2√2 J/3. Its lower eigenvalue E₂ obeys

E₂ − E₁ = J + 3ζ/4 − (1/2)√(4J² − 2Jζ + 9ζ²/4).

This is positive because (2J + 3ζ/2)² exceeds the radicand by 8Jζ. Since R > 5J, the order is E₀ < E₁ < E₂. Therefore B = E₁ − E₀ and Δ = E₀ + 2ζ, that is,

B = (R − 5J)/2,  (3)

Δ = U − J/2 + 3ζ/2 − R/2.  (4)

The slope ∂Δ/∂ζ = 3/2 − (5J + 9ζ)/(2R) is positive, because 9R² − (5J + 9ζ)² = 200J². The gap thus rises from U − 3J + ζ, to first order in ζ/J, towards U − 4J/3 as ζ/J → ∞.

A.3 Inversion

Squaring R = 2B + 5J cancels the terms in J² and leaves an equation linear in J. With Eq. (4) this gives

ζ = (2/3)A,
J = 3(A² − B²)/[5(3B − A)],  (5)
U = Δ + 3J − A + B.

A solution with J > 0 exists, and is unique, when A/3 < B < A. The data meet this condition, with B/A = 0.645, and yield ζ = 0.413 eV, J = 0.232 eV and U = 1.98 eV.

Keeping the configuration (1/2)² alone would replace Eq. (4) by Δ = U − 4J/3. With the same J, this would underestimate U by 0.17 eV.

A.4 Propagation of errors

Errors are carried to first order. Differentiating 5J(3B − A) = 3(A² − B²) and using A = 3ζ/2 gives

δJ = a δA − b δB,
a = (9ζ + 5J)/[5(3B − A)],  b = (6B + 15J)/[5(3B − A)].

Here a = 1.68 and b = 2.03. At fixed A, both diverge as B → A/3: in that limit J/ζ → ∞, and B tends to ζ/2, which is independent of J. The last line of Eq. (5) gives

δU = δΔ + (3a − 1)δA − (3b − 1)δB.

Averaging products of these variations over the independent errors yields

σ_ζ = 2σ_A/3,
σ_J² = a²σ_A² + b²σ_B²,
σ_U² = σ_Δ² + (3a − 1)²σ_A² + (3b − 1)²σ_B²,
cov(U, J) = a(3a − 1)σ_A² + b(3b − 1)σ_B².

The inferred parameters are

ζ = 0.413 ± 0.007 eV,
J = 0.232 ± 0.026 eV,
U = 1.98 ± 0.08 eV.

Relative errors of 1.6% in A and 2.5% in B become 11% in J. Since U inherits the error of 3J, the two are correlated, with cov(U, J)/(σ_U σ_J) = 0.79.

The amplified errors cancel in the combination U − 3J = Δ − A + B, whose variance is σ_Δ² + σ_A² + σ_B². The data fix it at 1.28 ± 0.05 eV, whereas treating U and J as independent would overstate its error as 0.11 eV.